# Quantum and classical bond-length spread of a Si-O oscillator

## Problem

Atomic models of amorphous silica can be sampled by classical molecular dynamics: the nuclei move as classical particles at temperature $T$, and snapshots are collected. This exercise asks how well such snapshots represent the fluctuations of a Si-O bond.

Take one silicon and one oxygen atom joined by a harmonic spring, with vibrational quantum $E=\hbar\omega=0.13$ eV, in thermal equilibrium at $T=300$ K. The masses are $m_{\rm Si}=28.085$ u and $m_{\rm O}=15.999$ u, where u is the atomic mass unit. Let $x$ be the bond length minus its equilibrium value.

1. Estimate the spread of $x$ by scaling, for classical and for quantum nuclei.
2. Find the full distribution of $x$ in both cases, and its standard deviation $\sigma$.
3. Compare the results, and decide what they imply for sampling a glass.

"Spread" means the standard deviation about the mean. It is neither a shift of the mean nor a full width at half maximum, which for a Gaussian is $2\sqrt{2\ln 2}\,\sigma\approx2.35\,\sigma$. Lengths are in angstrom (Å) and energies in eV.

## The model in one coordinate

For motion along the bond, let $M=m_{\rm Si}+m_{\rm O}$, let $P_{\rm tot}$ be the total momentum, and define $p$ by

$$p_{\rm O}=\frac{m_{\rm O}}{M}P_{\rm tot}+p,\qquad p_{\rm Si}=\frac{m_{\rm Si}}{M}P_{\rm tot}-p .$$

In the kinetic energy the cross terms are $+P_{\rm tot}\,p/M$ from oxygen and $-P_{\rm tot}\,p/M$ from silicon, and they cancel. What remains is

$$\frac{p_{\rm O}^2}{2m_{\rm O}}+\frac{p_{\rm Si}^2}{2m_{\rm Si}}=\frac{P_{\rm tot}^2}{2M}+\frac{p^2}{2\mu},\qquad \frac1\mu=\frac1{m_{\rm Si}}+\frac1{m_{\rm O}} .$$

The spring does not involve the centre of mass, so the stretch has its own Hamiltonian,

$$H=\frac{p^2}{2\mu}+\frac{k x^2}{2},\qquad k=\mu\omega^2=\frac{\mu E^2}{\hbar^2}.$$

The reduced mass is $\mu=10.193$ u. With $\hbar^2/(1\,{\rm u})=4.180\times10^{-3}$ eV Å$^2$,

$$k=\frac{10.193\times0.13^2}{4.180\times10^{-3}}=41.2\ {\rm eV/Å^2}.$$

## First estimate by scaling

A spring stretched by a typical length $\ell$ stores an energy of order $k\ell^2$. Numerical factors are dropped.

For classical nuclei the available energy is of order $k_BT=0.02585$ eV, so

$$\ell_c\sim\sqrt{\frac{k_BT}{k}}=\sqrt{\frac{0.02585}{41.21}}\approx0.025\ \text{Å}.$$

For quantum nuclei there is a second energy scale. Confinement to a length $\ell$ costs a kinetic energy of order $\hbar^2/(\mu\ell^2)$. Balancing this against $k\ell^2$ gives $\ell^4\sim\hbar^2/(\mu k)$, and since $\mu k=\mu^2\omega^2$,

$$\ell_q\sim\sqrt{\frac{\hbar}{\mu\omega}}=\sqrt{\frac{E}{k}}=\sqrt{\frac{0.13}{41.21}}\approx0.056\ \text{Å}.$$

The second form follows from $E/k=\hbar\omega/(\mu\omega^2)$. Because $E$ is about five times $k_BT$, the quantum length should control the spread. The estimated ratio is $\sqrt{E/k_BT}\approx2.2$, but scaling leaves factors of order one undetermined, and the question turns on just such factors.

## Exact solution

### Classical nuclei

The Boltzmann weight is a product of a function of $p$ and a function of $x$. Integrating over $p$ gives a constant, so the distribution of $x$ is

$$P_c(x)\propto e^{-kx^2/(2k_BT)} .$$

To find its variance, integrate a total derivative that vanishes at both ends:

$$0=\int_{-\infty}^{\infty}\frac{d}{dx}\left[x\,e^{-kx^2/(2k_BT)}\right]dx=\int_{-\infty}^{\infty}\left(1-\frac{kx^2}{k_BT}\right)e^{-kx^2/(2k_BT)}\,dx .$$

Dividing by the normalization integral gives

$$\sigma_c^2=\frac{k_BT}{k}=\frac{0.02585}{41.21}=6.27\times10^{-4}\ \text{Å}^2,\qquad \sigma_c=0.025\ \text{Å}.$$

Extending $x$ to infinity is harmless, since the spread is tiny compared with a bond length of about 1.6 Å.

### Quantum nuclei

The thermal state is $\rho=e^{-\beta H}/Z$, with $\beta=1/(k_BT)$ and $Z$ the normalization. Its diagonal position element $P(x)=\langle x|\rho|x\rangle$ is the probability density sought. Introduce the lowering operator

$$a=\sqrt{\frac{\mu\omega}{2\hbar}}\left(x+\frac{ip}{\mu\omega}\right),\qquad [a,a^\dagger]=1,\qquad H=E\left(a^\dagger a+\tfrac12\right).$$

Since $[a^\dagger a,a]=[a^\dagger,a]\,a=-a$, we have $Ha=a(H-E)$. Applying this repeatedly moves any power of $H$ through $a$, and hence also the exponential: $e^{-\beta H}a=a\,e^{-\beta(H-E)}$. Therefore

$$\rho a=e^{\beta E}a\rho .$$

Now take the diagonal position element of both sides. Two facts are needed.

First, with $\rho(x,x')=\langle x|\rho|x'\rangle$, the momentum operator acts as

$$\langle x|p\rho|x'\rangle=-i\hbar\,\partial_x\rho(x,x'),\qquad \langle x|\rho p|x'\rangle=+i\hbar\,\partial_{x'}\rho(x,x').$$

The sign changes in the second relation because it is the complex conjugate of $\langle x'|p\rho|x\rangle$.

Second, the oscillator eigenfunctions can be chosen real, so $\rho(x,x')$ is real and symmetric. Its two first derivatives are then equal at $x'=x$. Their sum is $P'(x)$, so each equals $P'(x)/2$.

Write $c=\hbar/(2\mu\omega)$. The momentum part of $a\rho$ contributes $(i/\mu\omega)(-i\hbar)P'/2=+cP'$, and that of $\rho a$ contributes $(i/\mu\omega)(i\hbar)P'/2=-cP'$. After the common prefactor of $a$ is cancelled, the operator identity becomes

$$xP-cP'=e^{\beta E}\left(xP+cP'\right).$$

Collect the terms in $P'$ on one side:

$$c\left(e^{\beta E}+1\right)P'=-\left(e^{\beta E}-1\right)xP
\quad\Rightarrow\quad
\frac{P'}{P}=-\frac{x}{c}\tanh y,\qquad y=\frac{E}{2k_BT}.$$

The last step multiplies numerator and denominator by $e^{-\beta E/2}$. Integration gives $\ln P=-x^2\tanh y/(2c)+{\rm const}$. This is a Gaussian with variance

$$\sigma_q^2=c\coth y=\frac{\hbar^2}{2\mu E}\coth\!\left(\frac{E}{2k_BT}\right).$$

For the given numbers $y=2.514$ and $\coth y=1.0132$, so

$$\sigma_q^2=\frac{4.180\times10^{-3}}{2\times10.193\times0.13}\times1.0132=1.598\times10^{-3}\ \text{Å}^2,\qquad \sigma_q=0.040\ \text{Å}.$$

This answers the second question: 0.040 Å for quantum nuclei against 0.025 Å for classical ones.

The formula was tested by diagonalizing $H$ on a grid from $-0.8$ to $0.8$ Å with spacing 0.005 Å and averaging the squared eigenfunctions with Boltzmann weights. At 300, 398 and 1300 K the variance agreed with the formula within a relative tolerance of $10^{-6}$. At 300 K the density also matched the Gaussian, within $10^{-6}$ of its peak height.

## Comparison

### Scaling against the exact result

The classical estimate had the right prefactor, because the variance is $k_BT/k$ with no further number. The quantum estimate, 0.056 Å, is 1.4 times the exact value. The reason is visible in the formula: $\ell_q^2=\hbar/(\mu\omega)=2c$, whereas $\sigma_q^2=c\coth y$ with $\coth y$ close to one. Scaling found the correct dependence on $\mu$ and $\omega$ but overstated the ratio of the widths, 2.2 instead of 1.6.

### Quantum against classical

Dividing the variances removes the mass:

$$\frac{\sigma_q^2}{\sigma_c^2}=\frac{\hbar}{2\mu\omega}\,\frac{\mu\omega^2}{k_BT}\coth y=y\coth y .$$

For $y>0$ the slope of $\tanh y$ is $1-\tanh^2y<1$, so $\tanh y<y$ and the ratio exceeds one. Within the harmonic model, classical nuclei at the same temperature and force constant therefore give too narrow a distribution. Here $\sigma_q/\sigma_c=\sqrt{2.514\times1.0132}=1.60$.

The value 0.040 Å is the whole quantum spread, not an amount added to the classical one. If the excess is expressed as an independent broadening, variances must be subtracted:

$$\sqrt{\sigma_q^2-\sigma_c^2}=\sqrt{(1.598-0.627)\times10^{-3}}\ \text{Å}=0.031\ \text{Å}.$$

**Cold limit.** When $k_BT\ll E$, $\coth y\to1$ and $\sigma_q^2\to c$, the zero-point variance. The bond is close to this limit at room temperature. Zero-point motion alone gives a spread of 0.0397 Å and accounts for a share $1/\coth y=98.7\%$ of the variance. The excited levels together hold a fraction $e^{-\beta E}=0.65\%$ of the population.

**Hot limit.** For small $y$, $\coth y\approx1/y+y/3$, so

$$\sigma_q^2\approx\frac{k_BT}{k}\left(1+\frac{y^2}{3}\right).$$

The classical result returns, with a relative correction to the variance that falls as $1/T^2$. The approach is slow on the scale of room temperature, as these values at fixed $E$ and $\mu$ show:

| $T$ (K) | $\sigma_q$ (Å) | $\sigma_c$ (Å) |
|---:|---:|---:|
| 300 | 0.0400 | 0.0250 |
| 398 | 0.0406 | 0.0288 |
| 1300 | 0.0549 | 0.0521 |

The middle row represents a hot chip and the last a furnace step. The classical spread is 10% below the quantum one at about 880 K.

**Dependence on mass.** At fixed force constant $\sigma_c$ does not depend on the mass, while in the cold limit $\sigma_q^2=\hbar/(2\sqrt{k\mu})$ falls as the mass grows. If instead the frequency is held fixed, as in the problem, $k$ changes with $\mu$ and both spreads scale as $\mu^{-1/2}$. The assumed mass therefore matters to both answers, a point that returns below for the glass.

### Can a hotter classical run repair the width?

A classical oscillator has the quantum width if its temperature $T^*$ satisfies $k_BT^*/k=\sigma_q^2$. From the ratio of variances,

$$T^*=T\,y\coth y=\frac{E}{2k_B}\coth\!\left(\frac{E}{2k_BT}\right)=764\ {\rm K}.$$

This temperature depends on the mode. For a soft mode with a quantum of 0.02 eV, the same formula gives only 315 K. A classical run at 764 K would make that mode's spread too large by a factor $\sqrt{764/315}=1.56$, even if the glass stayed harmonic. No single classical temperature serves both modes. In a harmonic solid one remedy is to draw each normal coordinate from a Gaussian with its own quantum variance.

## From the isolated pair to a glass

### Shared oxygen

In silica each oxygen normally bridges two silicon atoms, so 0.13 eV belongs to a collective motion rather than to one pair. The smallest model with this feature is a Si-O-Si bridge with angle $\theta=145^\circ$, two equal bond springs $k_b$ and no bending spring.

Let $\mathbf e_i$ be the unit vector from oxygen to silicon $i$, and let $s_i=\mathbf e_i\cdot(\mathbf u_i-\mathbf u_{\rm O})$ be the stretch of bond $i$, where $\mathbf u$ denotes a displacement. The force on silicon $i$ is $-k_bs_i\mathbf e_i$, and that on oxygen is $k_b(s_1\mathbf e_1+s_2\mathbf e_2)$. With $\mathbf e_1\cdot\mathbf e_2=\cos\theta$,

$$\ddot s_1=-k_b\left[\frac{s_1}{m_{\rm Si}}+\frac{s_1+s_2\cos\theta}{m_{\rm O}}\right],$$

and likewise with the indices 1 and 2 exchanged. The combinations $q_s=(s_1+s_2)/\sqrt2$ and $q_a=(s_1-s_2)/\sqrt2$ decouple these equations:

$$\ddot q_{s,a}=-k_bG_{s,a}\,q_{s,a},\qquad G_{s,a}=\frac1{m_{\rm Si}}+\frac{1\pm\cos\theta}{m_{\rm O}},$$

with the upper sign for $q_s$. The potential energy is $k_b(q_s^2+q_a^2)/2$, so each mode is an oscillator with spring $k_b$ and effective mass $1/G$.

Since $\cos\theta<0$, the antisymmetric mode is the higher one. Here $G_a=0.1493$ u$^{-1}$ and $G_s=0.0469$ u$^{-1}$. Assign 0.13 eV to the antisymmetric mode. Then

$$k_b=\frac{E^2}{\hbar^2G_a}=27.1\ {\rm eV/Å^2},\qquad E_s=E\sqrt{\frac{G_s}{G_a}}=0.073\ {\rm eV}.$$

Because $s_1=(q_s+q_a)/\sqrt2$ and the two modes are independent, the bond variance is half the sum of the mode variances:

$$\sigma_b^2=\frac12\sum_{j=s,a}\frac{\hbar^2G_j}{2E_j}\coth\!\left(\frac{E_j}{2k_BT}\right),\qquad E_a=E .$$

The result is $\sigma_b=0.044$ Å. The classical value is $\sqrt{k_BT/k_b}=0.031$ Å. Relative to the isolated pair these are increases of about 11% and 23%. The classical increase follows directly from the softer spring: the antisymmetric mode has effective mass $1/G_a=6.7$ u instead of 10.2 u, so a smaller $k_b$ reproduces the same frequency.

### Other neglected effects

**Anharmonicity.** Replace the spring by a Morse curve $V=D(1-e^{-\alpha x})^2$ with $D=5$ eV and the same curvature. Then $k=2D\alpha^2$ gives $\alpha=2.03$ Å$^{-1}$. To third order $V=\tfrac12kx^2-\tfrac12k\alpha x^3$. The mean force vanishes in equilibrium, so $0=k\langle x\rangle-\tfrac32k\alpha\langle x^2\rangle$ and

$$\langle x\rangle\approx\tfrac32\alpha\sigma_q^2=0.0049\ \text{Å}.$$

Diagonalization with the full Morse curve also gives 0.0049 Å, and a spread of 0.0402 Å. Anharmonicity of this size shifts the mean but hardly alters the width.

**Sideways motion.** For relative displacements $u,v$ perpendicular to a bond of length $r_0$, the length is approximately $r_0+x+(u^2+v^2)/(2r_0)$. If $u$ and $v$ are independent Gaussians of standard deviation $s$, the last term has mean $s^2/r_0$. Each square has variance $2s^4$, so the term has variance $4s^4/(4r_0^2)=(s^2/r_0)^2$. With $s=0.10$ Å and $r_0=1.61$ Å, the bond lengthens by 0.006 Å on average. Adding the variance of this term to $\sigma_q^2$ gives a spread of 0.0405 Å. Averaging the exact length $\sqrt{(r_0+x)^2+u^2+v^2}$ numerically gives 0.0403 Å, so the effect on the width is small either way.

**Static disorder.** In a glass the equilibrium length itself varies from bond to bond. For an independent static spread of 0.015 Å, variances add:

$$\sqrt{0.0400^2+0.015^2}=0.043\ \text{Å},\qquad \sqrt{0.0250^2+0.015^2}=0.029\ \text{Å}.$$

If the static spread is Gaussian, the peak height of the bond-length distribution is inversely proportional to the total spread. With the widths of the isolated pair and the same disorder in both cases, the classical peak is then 1.46 times as high as the quantum one. A classical peak that looks too sharp is therefore not, by itself, evidence that the model glass is too ordered.

### The real material

Amorphous silica serves in chips as an insulating film. The stretch quantum of 0.13 eV, the bond length near 1.6 Å and the bridge angle near 145° are rough typical values for it; the Morse depth, the sideways spread and the static spread are rough choices used to size corrections. With these choices, the sharing of oxygen moves the quantum width most, from 0.040 to 0.044 Å; a static spread of 0.020 Å instead of 0.015 Å would matter about as much. The bridge still omits bending forces and the other bonds of each silicon atom, so 0.044 Å is an estimate and not a prediction of a measured width. A fuller harmonic calculation would sum the quantum contributions of all the modes of a large model glass to the bond variance, and add the variance of its equilibrium bond lengths. The pair and the bridge nevertheless agree on the main point: at 300 K, classical sampling leaves the Si-O bond-length distribution too narrow, by a factor of 1.6 in the pair and 1.4 in the bridge. The values behind these comparisons are listed in the numerical output.

## Computed results

```
masses Si, O: 28.085, 15.999 u
reduced mass: 10.193 u
oscillator quantum: 0.130 eV
hbar^2 / (1 u): 4.18016e-03 eV A^2
kB T at 300 K: 0.02585 eV
force constant: 41.21 eV/A^2 = 660 N/m
y = E/(2 kB T): 2.5143
coth y: 1.0132
quantum variance: 1.5982e-03 A^2
classical variance: 6.2736e-04 A^2
rms at 300 K: quantum 0.0400, classical 0.0250 A
rms at 398 K: quantum 0.0406, classical 0.0288 A
rms at 1300 K: quantum 0.0549, classical 0.0521 A
quantum/classical rms ratio at 300 K: 1.596
excess in quadrature: 0.0312 A
zero-point rms alone: 0.0397 A
zero-point share of variance: 98.7 %
excited-state population: 0.65 %
classical T with the quantum width: 764 K
same for a soft mode of 0.02 eV: 315 K
soft-mode rms too large by factor: 1.56
classical rms 10% too small at: 878 K
bridge angle: 145 degrees
bridge inverse masses G_a, G_s: 0.14931, 0.04691 1/u
bridge force constant: 27.08 eV/A^2
bridge lower stretch: 0.0729 eV
bridge rms, quantum: 0.0444 A
bridge rms, classical: 0.0309 A
Morse depth: 5.0 eV; range parameter: 2.030 1/A
Morse mean shift, grid: 0.00489 A
Morse mean shift, formula: 0.00487 A
Morse rms: 0.0402 A
bond length r0: 1.61 A; sideways rms: 0.10 A
sideways motion, mean lengthening: 0.00619 A
rms with sideways motion: 0.0403 A
static disorder rms: 0.015 A
total rms with disorder, quantum: 0.0427 A
total rms with disorder, classical: 0.0292 A
classical/quantum peak height: 1.463
```
